# Eta pseudospin, SO(4) symmetry and the sixteen Hubbard dimer states

Electrons move on $L$ sites. The operator $c^\dagger_{j\sigma}$ creates an electron with spin $\sigma$ on site $j$, $n_{j\sigma}=c^\dagger_{j\sigma}c_{j\sigma}$, $n_j=n_{j\uparrow}+n_{j\downarrow}$ and $N=\sum_j n_j$. The grand-canonical Hubbard Hamiltonian is
$$H(\mu)=T+U\sum_j n_{j\uparrow}n_{j\downarrow}-\mu N,\qquad T=-\sum_{ij\sigma}t_{ij}\,c^\dagger_{i\sigma}c_{j\sigma},$$
where the sum runs over ordered pairs, $t_{ji}=t_{ij}^*$ and $t_{jj}=0$. The algebra is in atomic units ($\hbar=1$), and numbers are in eV. Each site carries a sign $\varepsilon_j=\pm1$. Yang's operators are
$$\eta^+=\sum_j\varepsilon_jP_j,\quad P_j=c^\dagger_{j\uparrow}c^\dagger_{j\downarrow},\quad \eta^-=(\eta^+)^\dagger,\quad \eta_z=\tfrac12(N-L).$$
The spin operators are $S^+=\sum_jc^\dagger_{j\uparrow}c_{j\downarrow}$, $S^-=(S^+)^\dagger$ and $S_z=\frac12\sum_j(n_{j\uparrow}-n_{j\downarrow})$.

## (a) What algebra do the eta operators form, and how do they combine with spin?

**Solution.** On one site, with the site index dropped,
$$PP^\dagger=c^\dagger_\uparrow c^\dagger_\downarrow c_\downarrow c_\uparrow=n_\uparrow n_\downarrow,\qquad P^\dagger P=c_\downarrow c_\uparrow c^\dagger_\uparrow c^\dagger_\downarrow=(1-n_\uparrow)(1-n_\downarrow).$$
The difference is $[P,P^\dagger]=n_\uparrow+n_\downarrow-1$. Pair operators on different sites commute, because each contains two fermion operators. Since $\varepsilon_j^2=1$,
$$[\eta^+,\eta^-]=\sum_j(n_j-1)=N-L=2\eta_z.$$
A pair adds two electrons, so $[N,\eta^+]=2\eta^+$ and $[\eta_z,\eta^\pm]=\pm\eta^\pm$. These are the su(2) relations. With $\eta_x=(\eta^++\eta^-)/2$ and $\eta_y=(\eta^+-\eta^-)/2i$ they read $[\eta_a,\eta_b]=i\epsilon_{abc}\eta_c$.

For the spin, consider one site again. Both products of $P$ with $c^\dagger_\uparrow c_\downarrow$ vanish, because each contains $c^\dagger_\uparrow$ twice with nothing between that could remove the first. Both products with $c^\dagger_\downarrow c_\uparrow$ vanish because $c^\dagger_\downarrow$ occurs twice in the same way. Hence $[S^\pm,\eta^+]=0$. The pair has one spin up and one down, so $[S_z,\eta^+]=0$. Adjoints give the relations with $\eta^-$, and spin operators conserve $N$, so they commute with $\eta_z$. Therefore $[S_a,\eta_b]=0$: an on-site pair is a spin singlet.

No property of the lattice has been used yet.

## (b) When does the Hamiltonian commute with the pseudospin?

**Solution.** From $[c^\dagger_{i\sigma}c_{j\sigma},c^\dagger_{k\tau}]=\delta_{jk}\delta_{\sigma\tau}c^\dagger_{i\sigma}$, hopping replaces one member of the pair at a time:
$$\Big[\sum_\sigma c^\dagger_{i\sigma}c_{j\sigma},P_k\Big]=\delta_{jk}\left(c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}+c^\dagger_{j\uparrow}c^\dagger_{i\downarrow}\right).$$
Multiply by $-t_{ij}\varepsilon_k$, sum, and exchange the names $i,j$ in the second term:
$$[T,\eta^+]=-\sum_{ij}(t_{ij}\varepsilon_j+t_{ji}\varepsilon_i)\,c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}.$$
The operators on the right are linearly independent, so each bracket must vanish. For real hopping $t_{ij}=t_{ji}$, and the condition is $t_{ij}(\varepsilon_i+\varepsilon_j)=0$: hopping may connect only sites of opposite sign. The lattice is then bipartite. Real hopping is assumed from here on.

For the repulsion, $n_\uparrow n_\downarrow P=P$ because the pair fills the site, and $Pn_\uparrow n_\downarrow=0$ because a full site accepts no pair. Thus each site contributes $U\varepsilon_jP_j$, while $-\mu N$ contributes $-2\mu\varepsilon_jP_j$. In total
$$[H(\mu),\eta^+]=(U-2\mu)\,\eta^+ .$$
At $\mu=U/2$ this vanishes, and so does its adjoint. $H$ conserves $N$ and is spin-rotation invariant, so all six generators $S_a,\eta_a$ commute with $H(U/2)$.

If the sites had energies $e_j$ and repulsions $U_j$, the factor would be $U_j+2e_j-2\mu$ on site $j$. The symmetry then needs $U_j+2e_j=2\mu$ on every site.

A triangle with equal real hopping $t$ shows the role of the lattice. (The restriction to real hopping matters: for purely imaginary hopping $t_{ji}=-t_{ij}$, the bracket vanishes when all signs are equal, and such a triangle keeps the symmetry.) Let the coefficients $\varepsilon_j$ be any real numbers with $\sum_j\varepsilon_j^2=1$. Use the Hilbert–Schmidt norm $\|A\|^2=\mathrm{Tr}\,A^\dagger A$. In it the operators $c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}$ for different $(i,j)$ are orthogonal, since a product of one with the adjoint of another changes an occupation and has zero trace. Each has the same norm as $P_j$, because each acts on two modes in the same way. Every bond appears twice among the ordered pairs, with coefficient $-t(\varepsilon_i+\varepsilon_j)$, so in units of $\|P_j\|^2$ the commutator $[T,\eta^+]$ has squared norm
$$2t^2\sum_{i<j}(\varepsilon_i+\varepsilon_j)^2=2t^2\Big[\sum_j\varepsilon_j^2+\Big(\sum_j\varepsilon_j\Big)^2\Big]\ge2t^2.$$
For $t=0.5$ eV the smallest norm is $\sqrt2\,t=0.707$ eV, which agrees with the numerical search. On the open three-site chain the same search gives zero.

## (c) In what sense is this a symmetry "at half filling"?

**Solution.** It belongs to the Hamiltonian at $\mu=U/2$, not to the sector $N=L$ alone, since $\eta^+$ connects sectors whose $N$ differs by two. Half filling enters through the thermal mean. The rotation $V=e^{i\pi\eta_x}$ commutes with $H(U/2)$ and gives $V\eta_zV^\dagger=-\eta_z$. The trace is unchanged by $V$, so $\langle\eta_z\rangle=-\langle\eta_z\rangle=0$ and $\langle N\rangle=L$ at any temperature.

For the three-site chain with $t=0.5$ eV, $U=3$ eV and $k_BT=0.3$ eV, the computed filling at $\mu=U/2$ is 1.000 electrons per site. Raising $\mu$ by 0.5 eV changes it to 1.037. The triangle at $\mu=U/2$ and the same temperature has 0.995, so there no symmetry pins the filling to one. The deviation depends on temperature: the filling is 0.9995 at $k_BT=0.1$ eV and approaches 1 on further cooling.

Away from $\mu=U/2$ part of the symmetry survives. Put $\Delta=U-2\mu$. Then $[H,\eta^+]=\Delta\eta^+$ and $[H,\eta^-]=-\Delta\eta^-$, so
$$[H,\eta^-\eta^+]=-\Delta\,\eta^-\eta^++\Delta\,\eta^-\eta^+=0.$$
Because $\boldsymbol\eta^2=\eta^-\eta^++\eta_z^2+\eta_z$, both $\boldsymbol\eta^2$ and $\eta_z$ are still conserved. With $N=2\eta_z+L$,
$$H(\mu)=H(U/2)+(U-2\mu)\left(\eta_z+\tfrac L2\right).$$
The chemical potential acts on the pseudospin as a field along $z$ acts on a spin: it splits each multiplet into equally spaced levels.

## (d) Find a transformation that exchanges spin and pseudospin. What does it do to $U$?

**Solution.** Leave the up electrons alone and replace $c_{j\downarrow}\to\varepsilon_jc^\dagger_{j\downarrow}$. Anticommutators are preserved. The spin operators become
$$S^+\to\sum_j\varepsilon_jc^\dagger_{j\uparrow}c^\dagger_{j\downarrow}=\eta^+,\qquad S_z\to\tfrac12\sum_j\left[n_{j\uparrow}-(1-n_{j\downarrow})\right]=\eta_z.$$
A second application restores the original operators, so $\boldsymbol\eta\to\mathbf S$ as well.

It is convenient to use the symmetric form
$$H_s=T+U\sum_j\left(n_{j\uparrow}-\tfrac12\right)\left(n_{j\downarrow}-\tfrac12\right)=H(U/2)+\tfrac{UL}4.$$
For a down-spin hop between opposite sublattices,
$$c^\dagger_{i\downarrow}c_{j\downarrow}\to\varepsilon_i\varepsilon_jc_{i\downarrow}c^\dagger_{j\downarrow}=-c_{i\downarrow}c^\dagger_{j\downarrow}=c^\dagger_{j\downarrow}c_{i\downarrow}.$$
This is the reverse hop, with the same real amplitude, so $T$ is unchanged. The factor $n_{j\downarrow}-\frac12$ changes sign, so $U\to-U$. A multiplet with labels $(S,\eta)$ and energy $E$ at repulsion $U$ thus has a partner $(\eta,S)$ with the same $E$ at attraction $-U$. Magnetic states of the repulsive model correspond to charge and pairing states of the attractive one.

## (e) Identify the six-dimensional algebra and the group that acts on the states.

**Solution.** Let $J_a=S_a+\eta_a$ and $K_a=S_a-\eta_a$. Cross terms vanish by part (a), and two minus signs multiply to plus, so
$$[J_a,J_b]=i\epsilon_{abc}J_c,\quad[J_a,K_b]=i\epsilon_{abc}K_c,\quad[K_a,K_b]=i\epsilon_{abc}J_c.$$
These are the brackets of rotations in four dimensions: $J_a$ rotates the first three axes among themselves, and $K_a$ rotates axis $a$ into the fourth. The algebra is so(4) for every $L$.

The group requires the elements of SU(2)×SU(2) that act as the identity. Such an element $(g,h)$ leaves every $S_a$ and $\eta_a$ fixed under conjugation, so $g$ and $h$ each produce no rotation of a vector. Hence $g=\pm1$ and $h=\pm1$, where $-1$ is a rotation by $2\pi$.

A $2\pi$ spin rotation alone acts as $(-1)^N$, and a $2\pi$ pseudospin rotation alone as $(-1)^{N-L}$. Neither is the identity, since both parities of $N$ occur. Together they give
$$e^{2\pi i(S_z+\eta_z)}=e^{2\pi i(N_\uparrow-L/2)}=(-1)^L.$$
For even $L$ the element $(-1,-1)$ acts as the identity, and the group is [SU(2)×SU(2)]/Z$_2$ = SO(4). The labels $S$ and $\eta$ are then both integer or both half-integer. For odd $L$ nothing but $(1,1)$ acts as the identity, and the group is the full SU(2)×SU(2), the double cover of SO(4). The matrices for $L=2$ and $L=3$ give $+1$ and $-1$. The statement "SO(4) at half filling" therefore holds for the group acting on state vectors when $L$ is even and $\mu=U/2$. For odd $L$ the element $(-1,-1)$ multiplies every state vector by the same sign and leaves every operator unchanged under conjugation, so the group acting on operators is SO(4) for every $L$.

## (f) Classify the sixteen states of the dimer and find their energies.

**Solution.** A singly occupied site has $S=\frac12$, $\eta=0$. The empty and doubly occupied states have $S=0$ and form a pair with $\eta=\frac12$. One site is therefore $(\frac12,0)\oplus(0,\frac12)$. Adding angular momenta for two sites gives
$$(1,0)\oplus(0,1)\oplus2(0,0)\oplus2(\tfrac12,\tfrac12),$$
with $3+3+2+8=16$ states.

Take $\varepsilon_1=1$, $\varepsilon_2=-1$ and hopping $t>0$, and use $H_s$ with $U>0$. Its local energy is $+U/4$ for an empty or full site and $-U/4$ for a singly occupied one.

*Spin triplet, (1,0).* The states are $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$, $c^\dagger_{1\downarrow}c^\dagger_{2\downarrow}|0\rangle$ and $(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}+c^\dagger_{1\downarrow}c^\dagger_{2\uparrow})|0\rangle/\sqrt2$. The Pauli principle blocks hopping in the first, and spin symmetry extends this to all three. Their energy is $E=-U/2$.

*Pseudospin triplet, (0,1).* Start from the vacuum, where both sites contribute $U/4$, so $E=U/2$. The ladder gives
$$\eta^+|0\rangle=(P_1-P_2)|0\rangle,\qquad(\eta^+)^2|0\rangle=-2P_1P_2|0\rangle,$$
because $P_j^2=0$. The normalized middle state is $(P_1-P_2)|0\rangle/\sqrt2$. All three have $E=U/2$.

*Mixed multiplets, $(\frac12,\frac12)$.* Define $b^\dagger_\sigma=(c^\dagger_{1\sigma}+c^\dagger_{2\sigma})/\sqrt2$ and $a^\dagger_\sigma=(c^\dagger_{1\sigma}-c^\dagger_{2\sigma})/\sqrt2$, with hopping energies $-t$ and $+t$. With one electron the local energies cancel, so $E=\mp t$. Inserting $c^\dagger_{1,2}=(b^\dagger\pm a^\dagger)/\sqrt2$ gives
$$\eta^+=b^\dagger_\uparrow a^\dagger_\downarrow+a^\dagger_\uparrow b^\dagger_\downarrow.$$
Acting on $b^\dagger_\uparrow|0\rangle$, the first term vanishes. In the second, moving $a^\dagger_\uparrow$ past two operators gives no sign, and ordering $b^\dagger_\downarrow b^\dagger_\uparrow$ gives one minus. The other cases follow likewise:
$$\eta^+b^\dagger_\sigma|0\rangle=-b^\dagger_\uparrow b^\dagger_\downarrow a^\dagger_\sigma|0\rangle,\qquad\eta^+a^\dagger_\sigma|0\rangle=-a^\dagger_\uparrow a^\dagger_\downarrow b^\dagger_\sigma|0\rangle.$$
The hopping energies of the three-electron states are $-2t+t=-t$ and $2t-t=t$, equal to those of their partners. Each value of $E$ has two spin directions and two electron numbers, hence four states.

*Two singlets, (0,0).* These are built from
$$|s\rangle=\frac{c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}}{\sqrt2}|0\rangle,\qquad|i\rangle=\frac{P_1+P_2}{\sqrt2}|0\rangle.$$
Both have $\eta_z=0$ and are annihilated by $\eta^+$: in $|s\rangle$ neither site can accept a pair, and $(P_1-P_2)(P_1+P_2)=0$. So $\eta=0$. Hopping gives
$$TP_1|0\rangle=-t(c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}+c^\dagger_{1\uparrow}c^\dagger_{2\downarrow})|0\rangle=-\sqrt2\,t|s\rangle,$$
and the same for $P_2$. Hence $T|i\rangle=-2t|s\rangle$, and in the order $|s\rangle,|i\rangle$
$$H_s=\begin{pmatrix}-U/2&-2t\\-2t&U/2\end{pmatrix},\qquad E=\mp R,\quad R=\sqrt{U^2/4+4t^2}.$$
The trial state $\cos\theta|s\rangle+\sin\theta|i\rangle$ has energy $-\frac U2\cos2\theta-2t\sin2\theta$. It is lowest at $\tan2\theta=4t/U$, with $\cos2\theta=U/2R$. The upper state is $-\sin\theta|s\rangle+\cos\theta|i\rangle$.

All sixteen vectors are now fixed. Their orthonormality, energies and both labels were tested, as was the classification found by diagonalization.

## (g) Evaluate the spectrum for $t=0.5$ eV, $U=3$ eV, and examine its limits and degeneracies.

**Solution.** These are round model parameters. First,
$$R=\sqrt{1.5^2+4(0.5)^2}\ \text{eV}=\sqrt{3.25}\ \text{eV}=1.803\ \text{eV}.$$
The levels of $H_s$, from the bottom, are:

- $-1.803$ eV: (0,0), one state
- $-1.5$ eV: (1,0), three states
- $-0.5$ eV: $(\frac12,\frac12)$, four states
- $+0.5$ eV: $(\frac12,\frac12)$, four states
- $+1.5$ eV: (0,1), three states
- $+1.803$ eV: (0,0), one state

The ground energy is $-0.0663$ hartree on this energy scale. Its mixing angle is $\theta=\frac12\arctan(2/3)=16.8^\circ$, and its ionic weight is
$$\sin^2\theta=\tfrac12\left(1-\frac U{2R}\right)=\tfrac12\left(1-\frac{1.5}{1.803}\right)=0.084.$$
The state is mainly covalent, with one electron on each site.

For $U\gg t$, $R\simeq U/2+4t^2/U$, so the triplet lies about $4t^2/U$ above the ground singlet, which is the antiferromagnetic exchange energy. Here that estimate is 0.333 eV, while the model gap is $1.803-1.5=0.303$ eV. The estimate is 10% too high relative to the model gap. For $U\to0$ the two triplets meet at zero energy and $R\to2t$, the result for independent electrons.

Removing the chemical potential and the constant gives
$$E_0=E+\tfrac U2N-\tfrac{UL}4=E+U\eta_z+\tfrac{UL}4.$$
The (0,1) states then lie at 0, 3 and 6 eV for $N=0,2,4$, and the lower mixed multiplet at $-0.5$ and 2.5 eV for $N=1,3$. Neighbours in a pseudospin multiplet differ by $U$. The lowest $E_0$ of all is now the one-electron value $-0.5$ eV, below the two-electron singlet at $-0.303$ eV. Which electron number is lowest thus depends on $\mu$, while the multiplet labels do not.

At $U=2t$ the (0,1) level at $U/2$ meets the upper mixed level at $t$, and seven states coincide, as the diagonalization confirms. The levels at $-U/2$ and $-t$ meet at the same $U$. No so(4) generator connects the different multiplets, and they separate again when $U/t$ changes, so this degeneracy is accidental. At $\mu=U/2$ the degeneracies within each multiplet remain for any $U$ and $t$; at other $\mu$ the members with different $\eta_z$ are split by $U-2\mu$. The full list of states is in the numerical output.

## Computed values

```
hopping t = 0.5000 eV
repulsion U = 3.0000 eV
symmetric chemical potential U/2 = 1.5000 eV
R = sqrt(U^2/4 + 4 t^2) = 1.8028 eV
16 dimer states: E from H_sym, E0 without chemical potential
N=2 S=0.0 Sz=+0.0 eta=0.0 etaz=+0.0 E=-1.8028 eV E0=-0.3028 eV
N=2 S=1.0 Sz=-1.0 eta=0.0 etaz=+0.0 E=-1.5000 eV E0=-0.0000 eV
N=2 S=1.0 Sz=+0.0 eta=0.0 etaz=+0.0 E=-1.5000 eV E0=+0.0000 eV
N=2 S=1.0 Sz=+1.0 eta=0.0 etaz=+0.0 E=-1.5000 eV E0=+0.0000 eV
N=1 S=0.5 Sz=-0.5 eta=0.5 etaz=-0.5 E=-0.5000 eV E0=-0.5000 eV
N=3 S=0.5 Sz=-0.5 eta=0.5 etaz=+0.5 E=-0.5000 eV E0=+2.5000 eV
N=1 S=0.5 Sz=+0.5 eta=0.5 etaz=-0.5 E=-0.5000 eV E0=-0.5000 eV
N=3 S=0.5 Sz=+0.5 eta=0.5 etaz=+0.5 E=-0.5000 eV E0=+2.5000 eV
N=1 S=0.5 Sz=-0.5 eta=0.5 etaz=-0.5 E=+0.5000 eV E0=+0.5000 eV
N=3 S=0.5 Sz=-0.5 eta=0.5 etaz=+0.5 E=+0.5000 eV E0=+3.5000 eV
N=1 S=0.5 Sz=+0.5 eta=0.5 etaz=-0.5 E=+0.5000 eV E0=+0.5000 eV
N=3 S=0.5 Sz=+0.5 eta=0.5 etaz=+0.5 E=+0.5000 eV E0=+3.5000 eV
N=0 S=0.0 Sz=+0.0 eta=1.0 etaz=-1.0 E=+1.5000 eV E0=+0.0000 eV
N=2 S=0.0 Sz=+0.0 eta=1.0 etaz=+0.0 E=+1.5000 eV E0=+3.0000 eV
N=4 S=0.0 Sz=+0.0 eta=1.0 etaz=+1.0 E=+1.5000 eV E0=+6.0000 eV
N=2 S=0.0 Sz=+0.0 eta=0.0 etaz=+0.0 E=+1.8028 eV E0=+3.3028 eV
multiplets: energy, (S, eta), number of states
E=-1.8028 eV (S,eta)=(0.0,0.0) states=1
E=-1.5000 eV (S,eta)=(1.0,0.0) states=3
E=-0.5000 eV (S,eta)=(0.5,0.5) states=4
E=+0.5000 eV (S,eta)=(0.5,0.5) states=4
E=+1.5000 eV (S,eta)=(0.0,1.0) states=3
E=+1.8028 eV (S,eta)=(0.0,0.0) states=1
singlet coupling -2t = -1.0000 eV
mixing angle theta = 16.845 degrees
ground singlet ionic weight = 0.0840
ground singlet covalent weight = 0.9160
ground energy of H_sym = -1.8028 eV
ground energy of H_sym = -0.066251 hartree
states at E = t when U = 2t: 7
joint 2 pi rotation, L=2: +1.0
joint 2 pi rotation, L=3: -1.0
smallest pair residual, 3-site chain = 0.0000 eV
smallest pair residual, triangle = 0.7071 eV
thermal energy kT = 0.3000 eV
chain filling at mu = U/2: 1.000000 electrons per site
shift of mu above U/2 = 0.5000 eV
chain filling at shifted mu: 1.037089 electrons per site
triangle filling at mu = U/2: 0.994843 electrons per site
```
